\section*{Least coverage of a sterically saturated layer of equal hard disks}

\section{Definitions and conventions}

A molecule adsorbed during one pulse of atomic layer deposition is modelled by its footprint, a hard disk of diameter $d$ on a flat plane. Disks may touch but may not overlap. The position of a disk is the position of its centre, and all positions are allowed unless discrete sites are mentioned.

An arrangement is \emph{saturated} if no further disk can be placed anywhere while the others stay where they are. This is the geometric form of steric saturation: adsorption stops because the molecules already present block the remaining surface, not because precursor or binding sites have run out.

Let $N_L$ be the number of centres in a square of side $L$ about a fixed origin. The coverage is
\begin{equation}
\theta=\frac{\pi d^2}{4}\,\liminf_{L\to\infty}\frac{N_L}{L^2}.
\label{cov}
\end{equation}
The lower limit is used because an irregular arrangement need not have a well-defined density. For a periodic arrangement it is the ordinary density.

The result to be shown is
\begin{equation}
\theta\ \ge\ \frac{\pi}{6\sqrt3}\approx 0.302
\qquad\text{for every saturated arrangement,}
\label{main}
\end{equation}
and no larger constant can stand on the right. A surface can thus be sterically full with about 70\,\% of its area bare.

\section{Saturation is a covering condition}

Two disks of diameter $d$ do not overlap if their centres are at least $d$ apart. A new centre is therefore allowed at $x$ if and only if every old centre is at distance $\ge d$ from $x$. Saturation means that no such $x$ exists:
\begin{equation}
\text{every point of the plane has a centre at distance}<d .
\label{cover}
\end{equation}
Open disks of radius $d$, twice the hard radius $d/2$, thus cover the plane.

Comparing areas already gives a weak bound. Each centre covers an area $\pi d^2$, so the number per area is at least $1/(\pi d^2)$ and $\theta\ge\frac14$. Equal disks cannot cover the plane without overlapping, and the rest of the proof finds the least overlap. It raises the bound by the factor $4\pi/(6\sqrt3)=1.209$.

\section{Reduction to a periodic set}

Take a square of side $L$ and the $M_L$ centres that lie within distance $d$ of it. By (\ref{cover}) their disks of radius $d$ cover the square. Repeat these centres with period $L$ in both directions, merging any that coincide. The repeated disks cover the plane, with $N\le M_L$ centres per period. Some repeated centres may be closer together than $d$; this does no harm, since the lower bound uses (\ref{cover}) alone.

Suppose that every such periodic covering obeys
\begin{equation}
N\ \ge\ \frac{2L^2}{3\sqrt3\,d^2}.
\label{per}
\end{equation}
The $M_L$ centres lie in a square of side $L+2d$, so $N_{L+2d}\ge M_L\ge N$ and
\begin{equation}
\frac{N_{L+2d}}{(L+2d)^2}\ \ge\ \frac{2}{3\sqrt3\,d^2}\,\frac{L^2}{(L+2d)^2}.
\end{equation}
The last fraction tends to 1 as $L\to\infty$. Inserting this in (\ref{cov}) gives
\begin{equation}
\theta\ \ge\ \frac{\pi d^2}{4}\cdot\frac{2}{3\sqrt3\,d^2}=\frac{\pi}{6\sqrt3}.
\end{equation}
It remains to prove (\ref{per}).

\section{Triangles with empty circumcircles}

The plane is now divided into triangles whose corners are centres and whose circumcircles have no centre inside. Give each centre $p$ the height $|p|^2$. For a point $x$, let $h(x)$ be the least value of $\sum_i w_i|p_i|^2$ over all ways of writing $x=\sum_i w_ip_i$ with at most three centres, $w_i\ge0$ and $\sum_i w_i=1$. This is the lower convex hull of the lifted points.

The least value is attained. If a centre recedes to infinity while $w|p|^2$ stays bounded, then $w|p|\to0$; in the limit it no longer contributes to $x$ and can be dropped without raising the sum.

Allowing more than three centres would not lower the minimum. With more than three positive weights there are numbers $v_i$, not all zero, with $\sum_i v_i=0$ and $\sum_i v_ip_i=0$, since these are only three linear equations. Replacing $w_i$ by $w_i+tv_i$ keeps $x$ and changes the sum linearly in $t$. Moving $t$ in the direction that does not raise the sum, until a weight reaches zero, removes a centre; this is repeated until three are left.

Now mix the minimizing weights of two points $x$ and $y$ in the proportions $1-\mu$ and $\mu$. This represents the point $(1-\mu)x+\mu y$ by at most six centres, with the sum $(1-\mu)h(x)+\mu h(y)$, and the reduction to three does not raise it. The function $h$ is therefore convex, so at each $x$ there is a plane $\ell\le h$ with $\ell(x)=h(x)$. Any non-vertical plane can be written as $\ell(y)=2c\cdot y-|c|^2+R^2$ with a suitable point $c$ and number $R^2$. For a centre $p$,
\begin{equation}
|p|^2-\ell(p)=|p-c|^2-R^2\ \ge 0 ,
\label{lift}
\end{equation}
because $|p|^2\ge h(p)\ge\ell(p)$. For the centres $p_i$ that give the minimum at $x$,
\begin{equation}
\sum_i w_i\left[\,|p_i|^2-\ell(p_i)\right]=h(x)-\ell(x)=0 .
\end{equation}
No term is negative, so each one with $w_i>0$ vanishes. These centres lie on the circle of radius $R$ about $c$, and by (\ref{lift}) no centre lies inside it. Hence every $x$ belongs to the convex hull of all the centres on an empty circle.

The radius of such a circle is limited by saturation. No centre is closer to $c$ than $R$, but by (\ref{cover}) some centre is closer than $d$. Therefore
\begin{equation}
R<d .
\label{R}
\end{equation}

The hulls with non-zero area are polygons, and they tile the plane:
\begin{itemize}
\item \emph{No gaps.} By (\ref{R}) the hulls are bounded, and finitely many meet any bounded region. Hulls that are mere points or segments have no area, so the polygons, being closed, cover everything.
\item \emph{No overlaps.} Over a polygon $h$ equals its plane $\ell$. Two different planes agree at most along a line, and equal planes mean the same circle and the same polygon.
\end{itemize}
A centre cannot lie inside a polygon or in the interior of an edge, since it would then be inside the circle. Every centre is thus a corner of each polygon it belongs to.

A polygon with more than three corners is cut into triangles by diagonals from one corner; they keep its circumcircle. The empty-circle property is unchanged by translation, so the tiling has the period of the centres. The cuts can be repeated with that period as well, because no non-zero translation maps a bounded polygon onto itself.

Let there be $T$ triangles per period. Their angles sum to $\pi T$. The same angles, collected around the centres, sum to $2\pi N$. Hence
\begin{equation}
T=2N .
\label{count}
\end{equation}

\section{The largest triangle and the bound}

A triangle with angles $A,B,C$ and circumradius $R$ has sides $a=2R\sin A$ and $b=2R\sin B$, so its area is
\begin{equation}
S=\tfrac12ab\sin C=2R^2\sin A\,\sin B\,\sin C .
\end{equation}
On $(0,\pi)$ the function $\ln\sin$ has second derivative $-1/\sin^2<0$ and is concave. Its mean over the three angles is at most its value at the mean angle $\pi/3$:
\begin{equation}
\sin A\sin B\sin C\le\left(\frac{\sqrt3}{2}\right)^3=\frac{3\sqrt3}{8},
\qquad
S\le\frac{3\sqrt3}{4}R^2 ,
\label{area}
\end{equation}
with equality for the equilateral triangle. The triangles fill the period, so (\ref{count}), (\ref{area}) and (\ref{R}) give
\begin{equation}
L^2=\sum_{k=1}^{2N}S_k\ \le\ \frac{3\sqrt3}{4}\sum_{k=1}^{2N}R_k^2\ <\ 2N\,\frac{3\sqrt3}{4}\,d^2=\frac{3\sqrt3}{2}\,N d^2 .
\label{sum}
\end{equation}
Solving for $N$ yields (\ref{per}), and with it (\ref{main}).

For a saturated arrangement that is itself periodic, (\ref{sum}) applies directly, with $L^2$ replaced by the area of its period. The strict sign survives, so $\theta>\pi/(6\sqrt3)$.

\section{The constant cannot be raised}

Consider the triangular lattice of spacing $s$. The perpendicular bisectors of an equilateral triangle divide it into three parts, one nearest to each corner. The point farthest from all corners is the circumcentre, at distance $s/\sqrt3$. The lattice is saturated if $s/\sqrt3<d$, that is, if $s<\sqrt3\,d$. With $\frac{\sqrt3}{2}s^2$ of area per centre and $s=\sqrt3\,d(1-\varepsilon)$,
\begin{equation}
\theta=\frac{\pi d^2/4}{\sqrt3 s^2/2}=\frac{\pi d^2}{2\sqrt3\,s^2}=\frac{\pi}{6\sqrt3\,(1-\varepsilon)^2}.
\label{lat}
\end{equation}
For small $\varepsilon>0$ the lattice is saturated and its coverage is as close to the bound as desired.

Let the hole radius be the largest distance from any point of the plane to its nearest centre. The numbers on the two sides of the limit show the switch. At $s=0.999\sqrt3\,d$ the largest hole has radius $0.999\,d$, no disk fits, and $\theta=0.3029$. At $s=1.001\sqrt3\,d$ the coverage is $0.3017$, below the bound, but the hole radius is $1.001\,d$ and a further disk fits.

Numerical searches also probed the bound, each candidate being scaled so that its largest hole had radius $d$. Varying the shape of a lattice with one centre per cell led to the triangular lattice, with coverage $0.302300$. Among 200 randomly strained and displaced triangular lattices with 16 centres per period, the lowest value was $0.302776$. Neither search went below the bound.

\section{The upper limit: a factor of three}

The same triangles bound the coverage from above. Take first a periodic saturated arrangement. Its triangles have sides $\ge d$, because the disks do not overlap, and $R<d$. Each angle obeys
\begin{equation}
\sin A=\frac{a}{2R}>\frac12 ,
\end{equation}
so each exceeds $30^\circ$. The largest angle is then below $180^\circ-2\cdot30^\circ=120^\circ$, and it is at least $60^\circ$. Its sine is at least $\sqrt3/2$, and the two sides enclosing it are at least $d$, so
\begin{equation}
S\ \ge\ \tfrac12 d^2\,\frac{\sqrt3}{2}=\frac{\sqrt3}{4}d^2 .
\end{equation}
With $2N$ triangles, the area per centre is at least $\frac{\sqrt3}{2}d^2$, and
\begin{equation}
\theta\ \le\ \frac{\pi d^2}{4}\cdot\frac{2}{\sqrt3\,d^2}=\frac{\pi}{2\sqrt3}\approx0.907 .
\label{upper}
\end{equation}
For a non-periodic arrangement, repeat the centres of a square of side $L$ with period $L+d$. No overlap arises. Add disks periodically until the set is saturated, which ends because each disk needs its own area. The bound then holds for the enlarged set, hence for the original $N_L$, and the strip of width $d$ drops out as $L\to\infty$.

The ratio of the two limits is 3, and the lattices show why. The limiting lattice of spacing $\sqrt3\,d$ has two triangles per centre. A disk fits at the middle of each, touching its three neighbours. Adjacent middles are $s/\sqrt3=d$ apart, so all can be filled together, and the result is the close-packed lattice of spacing $d$. A slight compression of the open lattice closes every one of these holes at once.

\section{Random filling}

Steric saturation restricts the coverage to a range; the value within it depends on how the layer formed. One definite history is random sequential filling: disks arrive at uniformly random positions, stick without moving if there is room, and are rejected otherwise.

Three runs in a periodic box of side $30\,d$, each continued until no free point was left, gave coverages $0.553$, $0.547$ and $0.545$, with mean $0.549$. Runs of this size scatter by about $0.005$, so the third decimal of the mean is uncertain; averaged over many runs the coverage is $0.547$. The mean is 1.8 times the lower limit. The last run held 625 disks and 1250 triangles, as (\ref{count}) requires, and its largest hole had radius $0.9986\,d$, just too small for another disk. In each run, removing one disk made room for a disk again, as it must, since the vacated place is free.

\section{Worked example: the lanthanum pulse for LaMnO$_3$}

Consider LaMnO$_3$ grown from a bulky lanthanum diketonate. The inputs are rough typical values: footprint diameter $d=1.0$ nm, pseudocubic cell edge $b=0.39$ nm and surface temperature $250\,^\circ$C. Each adsorbed molecule leaves one La atom, and the manganese pulses are assumed to supply one Mn atom per La.

The footprint area is $\pi d^2/4=0.785$ nm$^2$. The least number of La atoms per area is
\begin{equation}
n=\frac{0.3023}{0.7854\ \text{nm}^2}=0.385\ \text{nm}^{-2}.
\end{equation}
A full LaO layer has $1/b^2=6.57$ nm$^{-2}$, so one pulse supplies the fraction $nb^2=0.059$ of a layer. Each La atom accounts for a film volume $b^3$, and the film thickness per La pulse is
\begin{equation}
nb^3=0.385\times(0.39)^3\ \text{nm}=0.023\ \text{nm}.
\end{equation}
For the three continuum cases, at the same $d$ and $b$:
\begin{center}
\begin{tabular}{lccc}
layer & $\theta$ & La (nm$^{-2}$) & film (nm)\\
sparsest limit & 0.302 & 0.385 & 0.023\\
random filling & 0.549 & 0.699 & 0.041\\
close-packed & 0.907 & 1.155 & 0.068
\end{tabular}
\end{center}
Two layers that are both sterically saturated can thus differ in growth by up to a factor of three at fixed footprint. The full factor requires differently ordered layers: molecules that arrive at random and stick where they land give nearly the same coverage, about 0.55, on every large surface where they can bind anywhere. A growth rate that no longer rises with pulse length does not by itself fix the packing.

\section{Where the bound fails: discrete binding sites}

If a molecule can bind only at certain sites, a hole large enough for a disk may contain no site. Saturation then says that every \emph{site} has a centre closer than $d$, which is weaker than (\ref{cover}).

Let the sites form a square grid of spacing $b$, and let one molecule block $K$ sites, its own included. In a saturated layer each site is blocked at least once, so there is at least one molecule per $K$ sites:
\begin{equation}
\theta\ \ge\ \frac{\pi d^2}{4Kb^2}.
\label{site}
\end{equation}
For a very fine grid $Kb^2\to\pi d^2$, and (\ref{site}) returns the weak value $\frac14$ found from areas.

Suppose that there is one site per surface cell of the example. A site at $(i,j)b$ from a molecule is blocked if $i^2+j^2<(d/b)^2=6.57$. These are the $5\times5$ block of sites without its four corners, so $K=21$ and (\ref{site}) gives $\theta\ge0.246$.

A saturated layer with 20 sites per molecule exists. Put molecules at all integer combinations of $(20,0)$ and $(8,1)$, in units of $b$. Two sites are equivalent if the numbers $i-8j$ agree modulo 20. The sites blocked by one molecule have the numbers
\begin{align}
j=0:&\quad 18,19,0,1,2, & j=1:&\quad 10,\dots,14, & j=-1:&\quad 6,\dots,10,\notag\\
j=2:&\quad 3,4,5, & j=-2:&\quad 15,16,17. &&
\end{align}
All 20 numbers occur, so every site is blocked. The number 0 occurs once, for the molecule's own site, so no two molecules overlap. The coverage is
\begin{equation}
\theta=\frac{0.7854}{20\times0.39^2}=0.258 ,
\end{equation}
which is 14.6\,\% below the continuum bound. It corresponds to 0.329 La per nm$^2$ and 0.020 nm of film. A search over arrangements with one molecule per repeat cell found none with 21 sites per molecule. Larger repeat cells were not searched, so the least coverage on this grid lies between 0.246 and 0.258.

\section{Other conditions, and the real process}

\paragraph{Size of the footprint.} At fixed coverage the number of molecules per area varies as $d^{-2}$. A diameter 10\,\% larger lowers it by 17\,\%; one 10\,\% smaller raises it by 23\,\%.

\paragraph{Soft ligands.} Let the repulsion at compression $\delta$ be $u=k_BT\,e^{\delta/\lambda}$, with an assumed decay length $\lambda=0.03$ nm. If an attempt succeeds with probability $e^{-u/k_BT}$, one success in $m$ attempts at the same place is expected when
\begin{equation}
m\,e^{-u/k_BT}=1\ \Rightarrow\ e^{\delta/\lambda}=\ln m\ \Rightarrow\ \delta=\lambda\ln\ln m .
\end{equation}
For $m=10^4$ this gives $\delta=0.067$ nm, against a repulsion of $9.21\times0.0451$ eV $=0.415$ eV. Using $d-\delta$ as the diameter raises the number per area by about 15\,\%. This counts the repulsion of one neighbour only. In the middle of a hole of the sparsest lattice three neighbours press equally, so $3e^{\delta/\lambda}=\ln m$, which gives $\delta=0.034$ nm and a rise of about 7\,\%. Both figures assume that all attempts are made at one place. If $10^4$ attempts are instead spread evenly over the hole, taken as the triangle between the three neighbours (about 1.3 nm$^2$), few reach its middle and the rise is only about 0.5\,\%; with $10^6$ attempts it is about 5\,\%. Halving or doubling this area shifts both figures by up to about one percentage point. Going from $10^4$ to $10^6$ attempts thus adds only about 5\,\%, so at such exposures a plateau in pulse length can look flat although the footprint is soft. At fewer attempts the rise is steeper.

\paragraph{Temperature.} Take the diameter as the distance at which this repulsion, held fixed, equals $k_BT$. Warming by $\Delta T$ reduces it by $\lambda\ln(1+\Delta T/T)$. For 50 K this is 0.003 nm, and the number per area rises by 0.5\,\%, far less than the effect of a 10\,\% change in diameter.

\paragraph{Motion and desorption.} Molecules that diffuse can gather scattered free area into holes that accept more molecules. This moves the coverage towards (\ref{upper}); with free landing, any configuration that is saturated still obeys (\ref{main}). If molecules also desorb, the layer need not be saturated at any moment, and the bound does not apply.

\paragraph{Shape.} Stretching the plane in one direction turns disks into ellipses of common orientation and preserves saturation. It also preserves the coverage of a periodic arrangement. For an irregular one the lower limit over squares may change, because stretching turns squares into rectangles or, if it is oblique to their sides, into other parallelograms. The proof works equally well with parallelograms of fixed shape, so (\ref{main}) holds for the ellipses too. Elongated molecules that may turn are not covered by the proof.

\paragraph{Comparison with practice.} If a process with a bulky precursor is found to add a few hundredths of a nanometre per La pulse, this lies in the range of the table. Such agreement in size does not identify the packing unless the footprint is known well. A real precursor may lose ligands on binding, which changes $d$; the 10\,\% variation above shows how strongly the result responds. Binding also needs reactive surface groups. A hot oxide may offer fewer than one per surface cell, and the coverage could then fall further below 0.302 than the 14.6\,\% found here. The change is not monotonic: on square grids of sites the least coverage is 0.287 at spacing $\sqrt2\,b$, 0.165 at $2.5\,b$ and 0.574 at $3\,b$. Thermal decomposition of the precursor adds growth that steric blocking does not limit. The value 0.023 nm is therefore a lower limit for a saturated pulse under stated conditions: a flat surface, a hard circular footprint of 1.0 nm, free landing, no desorption and matched manganese supply. The numerical output lists the inputs and the main results.

\section*{Numbers as computed}
\begin{verbatim}
least saturated coverage          0.302300
close-packed coverage             0.906900
ratio close-packed / least        3.0000
best lattice found: coverage      0.302300
  its shear, height (side = 1)    0.5000, 0.8660
lowest of 200 distorted lattices  0.302776
spacing 0.999 sqrt(3) d: hole/d   0.9990
  its coverage                    0.302905
spacing 1.001 sqrt(3) d: hole/d   1.0010
  its coverage                    0.301696
smallest count/bound, 500 squares 1.301
random filling: box side / d      30
random coverages, 3 runs          0.5533, 0.5472, 0.5454
random coverage, mean             0.5486
last run: disks, triangles        625, 1250
last run: largest hole / d        0.9986
footprint diameter                1.00 nm
footprint area                    0.7854 nm^2
pseudocubic cell edge             0.39 nm
surface cells per area            6.575 nm^-2
limiting lattice spacing          1.732 nm
sparsest, free landing: La per area  0.385 nm^-2
  fraction of one LaO layer       0.0585
  film per La pulse               0.0228 nm
random filling: La per area  0.699 nm^-2
  fraction of one LaO layer       0.1062
  film per La pulse               0.0414 nm
close-packed: La per area  1.155 nm^-2
  fraction of one LaO layer       0.1756
  film per La pulse               0.0685 nm
sparsest on site grid: La per area  0.329 nm^-2
  fraction of one LaO layer       0.0500
  film per La pulse               0.0195 nm
sites blocked by one molecule     21
sites per molecule, sparsest      20
  repeat vectors (sites)          (20,0), (8,1)
  coverage on site grid           0.2582
  counting bound on site grid     0.2459
  change from continuum bound     -14.6 %
footprint +10 %: La per area      -17.4 %
footprint -10 %: La per area      +23.5 %
temperature                       523.15 K
thermal energy kT                 0.0451 eV
repulsion decay length            0.030 nm
attempts per place                10000
soft compression                  0.0666 nm
  repulsion overcome              0.415 eV
  change of La per area           +14.8 %
warming by 50 K: diameter change   -0.0027 nm
  change of La per area           +0.55 %
\end{verbatim}
